# Small-q screened interaction in uniaxial insulators: angular average and wings: test program

```python
# Long-wavelength limit of the screened interaction of an insulator (Hartree units).
# eps_GG'(q) = delta - v^1/2 chi0 v^1/2; as q->0 along n: head nHn, wings n.V_G, body B.
# Under test, with S = B^-1 V and L = H - V^+ S (macroscopic tensor with local fields):
#   epsinv_00 = 1/nLn, epsinv_G0 = -n.S_G/nLn, epsinv_body = B^-1 + (n.S)(n.S)^+/nLn
#   uniaxial L=diag(ep,ep,ez), x=(ez-ep)/ep:  I = <1/nLn> = atan(sqrt x)/(ep sqrt x)
#   A = <nn/nLn>: Az=(1-ep I)/(ez-ep), Ap=(I-Az)/2;  <ln nLn> = ln ez - 2 + 2 ep I
# Example: H4 chains on a tetragonal lattice, chi0 = lattice sum of molecular
# PBE/cc-pVDZ responses (flat bands): eps = 1 + P P^+, P_Gt = c_t rho_t(q+G)/|q+G|.
import numpy as np, mpmath as mp
from numpy.linalg import inv, solve, norm, slogdet
from scipy.integrate import quad
from scipy.special import erf, erfc
from scipy.constants import physical_constants as pc
from pyscf import gto, dft
from pyscf.gto.ft_ao import ft_aopair
pi = np.pi; EV = pc['Hartree energy in eV'][0]; I3 = np.eye(3)

def I_uni(ep, ez):
    r = np.sqrt(complex((ez-ep)/ep)); return np.arctan(r)/(r*ep)
def A_uni(ep, ez):
    I = I_uni(ep, ez); Az = (1-ep*I)/(ez-ep); return (I-Az)/2, Az
def ln_uni(ep, ez): return np.log(ez)-2+2*ep*I_uni(ep, ez).real
def cquad(f):
    o = dict(limit=500, points=[0.6**.5], epsabs=1e-12, epsrel=1e-12)
    return quad(lambda u: f(u).real, 0, 1, **o)[0]+1j*quad(lambda u: f(u).imag, 0, 1, **o)[0]
def sphere(nu, nphi):
    u, w = np.polynomial.legendre.leggauss(nu); ph = 2*pi*(np.arange(nphi)+.3)/nphi
    s = np.sqrt(1-u*u)
    n = np.stack([np.outer(s, np.cos(ph)), np.outer(s, np.sin(ph)), np.outer(u, 1+0*ph)], -1)
    return n.reshape(-1, 3), np.repeat(w/(2*nphi), nphi)

# ---- closed forms against quadrature
for ep, ez in [(2., 7.), (15., 6.), (4+1j, 2+3j), (3+.1j, -2+.1j), (-2+.1j, 3+.1j)]:
    den = lambda u: complex(ep+(ez-ep)*u*u)
    assert abs(cquad(lambda u: 1/den(u))-I_uni(ep, ez)) < 1e-9
    Ap, Az = A_uni(ep, ez)
    assert abs(cquad(lambda u: u*u/den(u))-Az) < 1e-9
    assert abs(cquad(lambda u: (1-u*u)/2/den(u))-Ap) < 1e-9
for ep, ez in [(2., 7.), (15., 6.)]:
    assert abs(quad(lambda u: np.log(ep+(ez-ep)*u*u), 0, 1)[0]-ln_uni(ep, ez)) < 1e-10
s = (9/15)**.5
assert abs(quad(lambda u: 1/(15-9*u*u), 0, 1)[0]-np.arctanh(s)/135**.5) < 1e-12
u0 = 0.6**.5; hyper = (np.arctanh(u0)-.5j*pi)/15**.5      # ep=3, ez=-2, arcoth(1/u0)
pv = quad(lambda u: -1/(5*(u+u0)), 0, 1, weight='cauchy', wvar=u0)[0]
assert abs(pv-hyper.real) < 1e-8 and abs(I_uni(3+1e-9j, -2+1e-9j)-hyper) < 1e-7
assert abs(I_uni(1., 1e6).real*2e3/pi-1) < 1e-3
assert abs(I_uni(1e6, 1.).real*2e6/np.log(4e6)-1) < 1e-4
dl = 1e-2
assert abs(I_uni(1-dl/3, 1+2*dl/3).real-(1+4*dl**2/45-16*dl**3/945)) < 1e-9
for ep, ez in np.random.default_rng(1).uniform(1, 30, (200, 2)):
    assert 3/(2*ep+ez)-1e-12 <= I_uni(ep, ez).real <= (2/ep+1/ez)/3+1e-12

# ---- molecular crystal
a, c = 6.0, 10.0; Om = a*a*c; cell = np.array([a, a, c])
def gset(gmax):
    m = [np.arange(-k, k+1) for k in (gmax*cell/(2*pi)).astype(int)+1]
    G = np.stack(np.meshgrid(*m, indexing='ij'), -1).reshape(-1, 3)*2*pi/cell
    g = norm(G, axis=1); return G[(g > 1e-9) & (g < gmax)]
class Crystal:
    def __init__(s, xyz):
        s.mol = gto.M(atom=[('H', tuple(r)) for r in xyz], basis='cc-pvdz', unit='Bohr', verbose=0)
        mf = dft.RKS(s.mol); mf.xc = 'pbe'; mf.chkfile = None; mf.conv_tol = 1e-10
        mf.kernel(); assert mf.converged
        s.Co, s.Cv = mf.mo_coeff[:, :2], mf.mo_coeff[:, 2:]
        s.gap = (mf.mo_energy[None, 2:]-mf.mo_energy[:2, None]).ravel()
        s.d = (s.Co.T@s.mol.intor('int1e_r')@s.Cv).reshape(3, -1).T
        s.hl = s.Cv.shape[1]                                  # HOMO->LUMO index
    def rho(s, k):
        rt, rh = [], []
        for j in range(0, len(k), 2000):
            kk = np.ascontiguousarray(k[j:j+2000]); left = s.Co.T@ft_aopair(s.mol, kk)
            rt.append((left@s.Cv).reshape(len(kk), -1)); rh.append(left[:, 1]@s.Co[:, 1])
        return np.vstack(rt), np.hstack(rh)
    def cf(s, w): return np.sqrt(16*pi*s.gap/(s.gap**2+w*w)/Om)
    def direct(s, q, G, w=0.):                               # definition at finite q
        k = np.vstack([q, q+G]); kn = norm(k, axis=1); rt, rh = s.rho(k)
        P = rt*s.cf(w)/kn[:, None]
        return np.eye(len(k))+P@P.conj().T, kn, rt, rh
    def blocks(s, G, w=0.):                                  # derived q->0 objects
        P = s.rho(G)[0]*s.cf(w)/norm(G, axis=1)[:, None]; D = s.cf(w)[:, None]*s.d
        H = I3+D.T@D; V = 1j*P@D; B = np.eye(len(G))+P@P.conj().T
        S = solve(B, V); L = H-V.conj().T@S
        assert abs(L.imag).max() < 1e-10 and abs(L-L.T).max() < 1e-10
        assert np.linalg.eigvalsh(H-L.real).min() > 0
        return H, L.real, B, S, P
    def lowrank(s, K, w=0.):                                 # K: Coulomb kernel of transitions
        cf = s.cf(w); M = np.outer(cf, cf)*K*Om/(4*pi); R = inv(np.eye(len(cf))+M)
        D = cf[:, None]*s.d; t = s.hl
        return I3+D.T@D, I3+D.T@R@D, D.T@R[:, t]/cf[t], 4*pi*(M@R)[t, t]/cf[t]**2
    def kernelG(s, G):
        y = s.rho(G)[0]/norm(G, axis=1)[:, None]; return (4*pi/Om*y.conj().T@y).real
chain = Crystal(np.array([.7, -.4, 1.1])+np.outer(1.8*(np.arange(4)-1.5), [0, 0, 1]))
bent = Crystal([(0, 0, 0), (.4, .3, 1.4), (1.5, -.3, 3.2), (1.9, .6, 4.4)])
Gt = gset(3.0); qs = (0.01, 0.005)
dirs = [np.array(v)/norm(v) for v in [(0, 0, 1.), (1., 0, 0), (.5, -.3, .8)]]

# ---- head, wings, body against dense inversion at finite q
for cr in (chain, bent):
    for w in (0., .5):
        H, L, B, S, P = cr.blocks(Gt, w)
        dh = [np.array([inv(cr.direct(q*n, Gt, w)[0])[0, 0].real for n in dirs]) for q in qs]
        err = [abs(x-np.array([1/(n@L@n) for n in dirs])).max() for x in dh]
        assert err[1] < 1e-3 and 3.7 < err[0]/err[1] < 4.3   # O(q^2): no odd term
        assert abs(dh[1]-np.array([1/(n@H@n) for n in dirs])).max() > 30*err[1]
    H, L, B, S, P = cr.blocks(Gt); n = dirs[2]; Sn = S@n; ew, eb = [], []
    extra = np.outer(Sn, Sn.conj())/(n@L@n)
    for q in qs:
        p, m = inv(cr.direct(q*n, Gt)[0]), inv(cr.direct(-q*n, Gt)[0])
        ew.append(abs((p-m)[1:, 0]/2+Sn/(n@L@n)).max())
        eb.append(abs((p+m)[1:, 1:]/2-inv(B)-extra).max())
    for e in (ew, eb): assert e[1] < 1e-3 and 3.7 < e[0]/e[1] < 4.3
    assert abs(extra).max() > 30*eb[1]
ev = np.linalg.eigvalsh(L); nn, ww = sphere(40, 60)          # bent molecule: biaxial L
carl = float(mp.elliprf(*[float(1/e) for e in ev]))/np.prod(ev)**.5
assert abs(ww@(1/np.einsum('pa,ab,pb->p', nn, L, nn))-carl) < 1e-10

# ---- sphere averages at finite q, Richardson extrapolated, against closed forms
H, L, B, S, P = chain.blocks(Gt); t = chain.hl
assert abs(L-np.diag([L[0, 0], L[0, 0], L[2, 2]])).max() < 1e-6
nn, ww = sphere(10, 6); res = []
for q in qs:
    sc = np.zeros(5); body = 0; wing = 0; wmax = 0
    for n, wt in zip(nn, ww):
        e, kn, rt, rh = chain.direct(q*n, Gt); ei = inv(e)
        y = (4*pi)**.5*rt[:, t]/kn; yh = (4*pi)**.5*rh/kn
        wpart = lambda v: 2*(v[0].conj()*ei[0, 1:]@v[1:]).real
        sc += wt*np.array([ei[0, 0].real, slogdet(e)[1], (y.conj()@ei@y).real, wpart(y), wpart(yh)])
        col = 4*pi*ei[1:, 0]/(kn[1:]*q)
        body = body+wt*ei[1:, 1:]; wing = wing+wt*col; wmax = max(wmax, abs(col).max())
    res.append((sc, body, wing, wmax))
sc = (4*res[1][0]-res[0][0])/3; body = (4*res[1][1]-res[0][1])/3
Ap, Az = A_uni(L[0, 0], L[2, 2]); A = np.diag([Ap, Ap, Az]).real
It = I_uni(L[0, 0], L[2, 2]).real
assert abs(sc[0]-It) < 1e-5
assert abs(sc[1]-slogdet(B)[1]-ln_uni(L[0, 0], L[2, 2])) < 1e-5
assert abs(body-inv(B)-S@A@S.conj().T).max() < 1e-5 and abs(body-inv(B)).max() > 1e-3
y = (4*pi)**.5*P[:, t]/chain.cf(0.)[t]; d = chain.d[t]
ds = d-1j*S.conj().T@y/(4*pi)**.5; assert abs(ds.imag).max() < 1e-9; ds = ds.real
yBy = (y.conj()@solve(B, y)).real
assert abs(sc[2]/(yBy+4*pi*ds@A@ds)-1) < 1e-5
assert abs(sc[3]/(-8*pi*d@A@(d-ds))-1) < 1e-5 and abs(sc[3]) > .05*sc[2]
wavg = [abs(r[2]).max() for r in res]
assert 1.9 < res[1][3]/res[0][3] < 2.1                        # pointwise 1/q
assert norm(res[0][2]-res[1][2]) < .02*norm(res[1][2]) and wavg[1] < .1*res[1][3]
assert abs(res[0][0][4]-res[1][0][4]) < .02*abs(sc[4])+1e-4   # intraband wing part finite
lr = chain.lowrank(chain.kernelG(Gt))
assert abs(lr[1]-L).max() < 1e-9 and abs(lr[2]-ds).max() < 1e-9 and abs(lr[3]-yBy) < 1e-8
Ltest = L

# ---- converged L: reciprocal sum against real-space two-electron integrals
Gc = gset(10.0); KG = chain.kernelG(Gc); H, L, ds, yBy = chain.lowrank(KG)
mol = chain.mol; nb = mol.nbas; nao = mol.nao_nr(); il = np.tril_indices(nao)
T = np.einsum('mi,na->iamn', chain.Co, chain.Cv).reshape(-1, nao, nao)
T = (T+T.transpose(0, 2, 1))[:, il[0], il[1]]; T[:, il[0] == il[1]] /= 2
K = T@mol.intor('int2e', aosym='s4')@T.T; Kmol = K.copy()
both = gto.conc_mol(mol, mol); ptr = both._atm[4:, gto.mole.PTR_COORD]; xyz = mol.atom_coords()
for i in range(-5, 6):
    for j in range(-5, 6):
        for k in range(0, 3):
            R = cell*(i, j, k); r = norm(R)
            if (k, j, i) <= (0, 0, 0) or r > 28: continue
            for p_, x in zip(ptr, xyz): both._env[p_:p_+3] = x+R
            eri = both.intor('int2e', shls_slice=(0, nb, 0, nb, nb, 2*nb, nb, 2*nb), aosym='s4')
            X = T@eri@T.T-chain.d@((I3-3*np.outer(R, R)/r**2)/r**3)@chain.d.T
            K += .5*erfc((r-22)/3)*(X+X.T)
m = np.stack(np.meshgrid(np.arange(-30, 31), np.arange(-30, 31), np.arange(-18, 19)), -1)
R = m.reshape(-1, 3)*cell; r = norm(R, axis=1); R, r = R[r > 0], r[r > 0]
wt = .5*erfc((r-90)/15)
Tdip = I3*(wt/r**3).sum()-3*(R.T*(wt/r**5))@R                # smooth spherical dipole sum
Lreal = chain.lowrank(K+chain.d@(Tdip-4*pi/(3*Om)*I3)@chain.d.T)[1]
assert abs(Lreal-L).max() < 3e-3                             # truncated higher multipoles
assert abs(chain.lowrank(K+chain.d@Tdip@chain.d.T)[1]-L).max() > .05
alpha = (np.diag(chain.lowrank(Kmol)[1])-1)*Om/(4*pi)

# ---- q=0 cell of a k grid
ep, ez = L[0, 0], L[2, 2]; el = np.array([ep, ep, ez]); I = I_uni(ep, ez).real
def box(N):
    h = pi/(cell*N); x, w = np.polynomial.legendre.leggauss(80); tot = 0
    for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        dn = el[i]*h[i]**2+el[j]*(h[j]*x[:, None])**2+el[k]*(h[k]*x[None])**2
        tot += 2*h.prod()*(w@(1/dn)@w)
    f = lambda z: 2*z*np.prod(pi**.5*erf(h*el**.5*z)/(z*el**.5))
    ref = quad(f, 0, 50, epsrel=1e-11)[0]+quad(f, 50, np.inf, epsrel=1e-11)[0]
    assert abs(tot/ref-1) < 1e-7
    qc = (6*pi*pi/(Om*N.prod()))**(1/3); return qc, 2*qc*I/pi, tot/(2*pi*pi)
b4, b1 = box(np.array([6, 6, 4])), box(np.array([6, 6, 1]))
assert abs(b4[2]/b4[1]-1) < .05 and b1[2]/b1[1]-1 < -.05

def out(l, *v, u=''): print(l+': '+' '.join('%.5f' % x for x in v)+' '+u)
out('a, c, H-H spacing', a, c, 1.8, u='bohr'); out('Omega', Om, u='bohr^3')
print('transitions: %d; G vectors: %d (Gmax 3), %d (Gmax 10 bohr^-1)' % (len(K), len(Gt), len(Gc)))
out('PBE HOMO-LUMO gap', chain.gap[t], u='Ha')
out('molecular RPA alpha perp, par', alpha[0], alpha[2], u='bohr^3')
print('-- test set Gmax 3, q = 0.01 and 0.005 bohr^-1')
out('L perp, par', Ltest[0, 0], Ltest[2, 2]); out('I closed, I dense inversion', It, sc[0])
out('max |W_G0| pointwise', res[0][3], res[1][3], u='Ha bohr^3')
out('max |<W_G0>|', *wavg, u='Ha bohr^3')
out('HOMO-HOMO wing part /Omega', res[0][0][4]/Om, res[1][0][4]/Om, u='Ha')
out('bent H4: eigenvalues of L, I Carlson', *ev, carl)
print('-- converged, Gmax 10, omega = 0')
out('H perp, par', H[0, 0], H[2, 2]); out('L perp, par', ep, ez)
out('L perp, par real space', Lreal[0, 0], Lreal[2, 2])
x = (ez-ep)/ep; out('Delta, x, sqrt x, atan sqrt x', ez-ep, x, x**.5, np.arctan(x**.5))
alt = [('3/trL', 3/el.sum()), ('tr(1/L)/3', (1/el).sum()/3), ('1/L perp', 1/ep), ('1/L par', 1/ez),
       ('I from H (no wings)', I_uni(H[0, 0], H[2, 2]).real)]
out('I', I); eb_ = el.mean(); de = (ez-ep)/eb_
out('mean eps, delta, I from series', eb_, de, (1+4*de**2/45-16*de**3/945)/eb_)
for l, v in alt: out(l+', error in %', v, 100*(v/I-1))
Ap, Az = [z.real for z in A_uni(ep, ez)]; A = np.diag([Ap, Ap, Az])
out('A perp, A par', Ap, Az); out('<ln nLn>, ln(trL/3)', ln_uni(ep, ez), np.log(eb_))
Lw = chain.lowrank(KG, .5)[1]
out('i omega=0.5 Ha: L perp, par, I', Lw[0, 0], Lw[2, 2], I_uni(Lw[0, 0], Lw[2, 2]).real)
out('HOMO-LUMO |d_z| bare, dressed', abs(d[2]), abs(ds[2]), u='bohr')
parts = np.array([4*pi*d@A@d, -8*pi*d@A@(d-ds), 4*pi*(d-ds)@A@(d-ds), yBy])/Om
for l, v in zip(['head', 'wings', 'body S A S+', 'body B^-1'], parts): out('pair/Omega '+l, v, u='Ha')
out('pair/Omega total', parts.sum(), u='Ha')
for l, b in (('6x6x4', b4), ('6x6x1', b1)):
    out(l+' q_c', b[0], u='bohr^-1'); out(l+' E sphere, E box', b[1], b[2], u='Ha')
    out(l+' E sphere, E box', b[1]*EV, b[2]*EV, u='eV'); out(l+' box vs sphere', 100*(b[2]/b[1]-1), u='%')
out('6x6x4 E sphere with 3/trL, with H', *[2*b4[0]*alt[i][1]/pi*EV for i in (0, 4)], u='eV')
out('6x6x4 pair total/(Omega Nk)', parts.sum()/144*EV, u='eV')
out('model ep=3, ez=-2 lossless: Re I, Im I', hyper.real, hyper.imag)
print('done: every assertion held')
```

Printed output:

```
a, c, H-H spacing: 6.00000 10.00000 1.80000 bohr
Omega: 360.00000 bohr^3
transitions: 36; G vectors: 152 (Gmax 3), 6146 (Gmax 10 bohr^-1)
PBE HOMO-LUMO gap: 0.23798 Ha
molecular RPA alpha perp, par: 2.08969 28.09617 bohr^3
-- test set Gmax 3, q = 0.01 and 0.005 bohr^-1
L perp, par: 1.07583 2.13983 
I closed, I dense inversion: 0.73150 0.73150 
max |W_G0| pointwise: 352.38332 694.24822 Ha bohr^3
max |<W_G0>|: 4.08487 4.08542 Ha bohr^3
HOMO-HOMO wing part /Omega: 0.02657 0.02657 Ha
bent H4: eigenvalues of L, I Carlson: 1.07659 1.16401 1.63484 0.78479 
-- converged, Gmax 10, omega = 0
H perp, par: 1.10009 3.35927 
L perp, par: 1.07515 2.13736 
L perp, par real space: 1.07515 2.13700 
Delta, x, sqrt x, atan sqrt x: 1.06221 0.98796 0.99396 0.78237 
I: 0.73210 
mean eps, delta, I from series: 1.42922 0.74321 0.72917 
3/trL, error in %: 0.69968 -4.42858 
tr(1/L)/3, error in %: 0.77602 5.99905 
1/L perp, error in %: 0.93010 27.04495 
1/L par, error in %: 0.46787 -36.09275 
I from H (no wings), error in %: 0.60993 -16.68844 
A perp, A par: 0.26585 0.20041 
<ln nLn>, ln(trL/3): 0.33382 0.35713 
i omega=0.5 Ha: L perp, par, I: 1.06798 1.35982 0.86279 
HOMO-LUMO |d_z| bare, dressed: 2.00337 0.97167 bohr
pair/Omega head: 0.02808 Ha
pair/Omega wings: -0.02892 Ha
pair/Omega body S A S+: 0.00745 Ha
pair/Omega body B^-1: 0.03042 Ha
pair/Omega total: 0.03703 Ha
6x6x4 q_c: 0.10454 bohr^-1
6x6x4 E sphere, E box: 0.04872 0.04815 Ha
6x6x4 E sphere, E box: 1.32576 1.31013 eV
6x6x4 box vs sphere: -1.17857 %
6x6x1 q_c: 0.16594 bohr^-1
6x6x1 E sphere, E box: 0.07734 0.06004 Ha
6x6x1 E sphere, E box: 2.10451 1.63388 eV
6x6x1 box vs sphere: -22.36310 %
6x6x4 E sphere with 3/trL, with H: 1.26705 1.10451 eV
6x6x4 pair total/(Omega Nk): 0.00700 eV
model ep=3, ez=-2 lossless: Re I, Im I: 0.26639 -0.40558 
done: every assertion held
```
